Rumpling and crossover to the flat phase in ultrathin polar nitride films: parameters from calculated data

STATEMENT

A free-standing model nitride semiconductor film consists of N identical bilayers. Each bilayer is a cation plane and an anion plane with charge densities ±σ, separated along the normal by the rumpling r. Bilayers repeat at a fixed distance R, and every film has the same in-plane cell area A. The charge σ multiplies displacements at zero field, and the electrons screen with the relative permittivity ε∞. Per bilayer and area, the short-range energy is k(r − r₀)²/2, where r₀ is the rumpling at zero field.

(1) Uncompensated film. If no charge passes between the faces and the field outside is zero, then

r = r₀/(1 + s), with s = σ²/(ε₀ε∞kR).

The energy per cell above N bilayers of bulk is W(N) = Nw + constant, with w = A k r₀(r₀ − r)/2. The constant belongs to the two surfaces and is taken as independent of N.

(2) Inversion. The data r₀, r and w fix the parameters:

s = r₀/r − 1
k = 2w/[A r₀(r₀ − r)]
σ² = 2w ε₀ε∞R/(A r₀r)

(3) Crossover. Let a flat, non-polar stack cost ΔE > 0 per cell and layer relative to bulk. Let γf be its surface energy and γc that of the compensated bulk-like film, each averaged over the two faces and independent of N. The flat stack has the lower energy for

N < N* = 2A(γc − γf)/ΔE.

The layer spacing of the flat stack is relaxed separately, so ΔE is a parameter independent of k and r₀.

PROBLEM

The model has the assumed values A = 8.3 Å², R = 2.5 Å, ε∞ = 4.5 and a band gap of 5 eV, all taken as free of error. The data below were made for this exercise and rounded as calculated energies and positions are. Their errors are independent standard errors.

Rumpling at zero field: r₀ = 0.60 ± 0.010 Å
Rumpling of the uncompensated film: r = 0.080 ± 0.005 Å
Excess energies per cell: W(2) = 0.81 eV and W(3) = 1.07 eV, each ± 0.007 eV

Energy of the flat stack minus that of the compensated film, D(N), per cell, each ± 0.02 eV:

N = 4: −0.51 eV
N = 6: −0.19 eV
N = 8: 0.11 eV
N = 10: 0.39 eV

Find s, k, σ, ΔE, γc − γf and N*, with their standard errors.

ANSWER

The surface constant cancels in w = W(3) − W(2) = 0.260 eV. Inversion (2) and a least-squares line through D(N) give:

s = 6.50 ± 0.49
k = 0.201 eV/Å⁴ ± 5.3 %
σ = 4.56 C/m² ± 3.8 %, or 2.36 elementary charges per cell
ΔE = 0.150 ± 0.0045 eV
γc − γf = 1.06 ± 0.032 J/m²
N* = 7.33 ± 0.067

The flat stack is therefore favoured over the compensated film up to seven bilayers, and the compensated film from eight. Both integers lie more than three standard errors from N*.

PROOF OF THE RUMPLING LAW

The polarisation at zero field is P = σr/R. With no free charge on the faces and no field outside, the displacement vanishes in the film: ε₀ε∞E + P = 0. Hence E = −σr/(ε₀ε∞R), and the force per area on the relative displacement of the planes is σE. Separating the planes from 0 to r against this force takes the work

∫₀ʳ σ²r′/(ε₀ε∞R) dr′ = (σr)²/(2ε₀ε∞R).

The energy per bilayer and area is thus

u(r) = k(r − r₀)²/2 + (σr)²/(2ε₀ε∞R) = k[(r − r₀)² + s r²]/2.

Setting du/dr = 0 gives r − r₀ + s r = 0, which is the rumpling law. The second derivative k(1 + s) is positive, so this is the minimum. There s r = r₀ − r, and

u = k[(r₀ − r)² + r(r₀ − r)]/2 = k r₀(r₀ − r)/2.

Every bilayer contributes the same amount Au = w, so W is linear in N. Solving w = Au for k gives the second line of (2). Inserting this k and s = (r₀ − r)/r into σ² = s k ε₀ε∞R cancels the difference r₀ − r and gives the third.

The inferred σ also permits a test of the premise that no charge passes. The potential drop per bilayer is |E|R = σr/(ε₀ε∞) = 0.916 V. Over three bilayers it is 2.75 V. For rigidly tilted bands, the valence band at one face meets the conduction band at the other when the drop times e reaches the gap. It stays below the assumed gap here, so both films used for w satisfy the premise.

PROOF OF THE CROSSOVER

In the compensated film, surface charges ±σr₀/R make the internal field zero, so the rumpling is r₀ and the interior has the bulk energy. Relative to N bulk bilayers, the energies per cell are 2Aγc for this film and NΔE + 2Aγf for the flat stack. Their difference is

D(N) = NΔE − b, with b = 2A(γc − γf).

It is negative for N < b/ΔE = N*.

Adding a bilayer costs ΔE in the flat stack and w in the uncompensated rumpled film. Since the inferred ΔE is smaller than w, the flat stack gains on the uncompensated film with every added bilayer.

HOW THE ERRORS CARRY THROUGH

To first order, the differentials of (2) are

δs = δr₀/r − r₀δr/r²
δk/k = δw/w − [1/r₀ + 1/(r₀ − r)]δr₀ + δr/(r₀ − r)
δσ/σ = (δw/w − δr₀/r₀ − δr/r)/2

For independent errors the squares of the terms add, and the standard error of w is √2 times that of one excess energy. The error of r makes the largest contribution to σ and the smallest to k. A sharper value of σ thus calls first for a better rumpling of the uncompensated film.

For the M = 4 differences, let N̄ and D̄ be the means and Q = Σ(Nᵢ − N̄)². Least squares gives

ΔE = Σ(Nᵢ − N̄)Dᵢ/Q, b = N̄ΔE − D̄, N* = N̄ − D̄/ΔE.

Let δ be the standard error of one difference. Then D̄ has variance δ²/M and ΔE has variance δ²/Q. Their covariance is proportional to Σ(Nᵢ − N̄) = 0. The variance of b is therefore δ²(1/M + N̄²/Q). Differentiating N* and using D̄/ΔE = N̄ − N* gives

var N* = (δ/ΔE)²[1/M + (N* − N̄)²/Q].

The errors of b and ΔE are correlated, because b contains N̄ΔE. Combining them as if they were independent would give N* an error of 0.31 instead of 0.067, and seven bilayers would then lie within three standard errors of the crossover. The correlation is what lets these data decide the integer.

The squared residuals of the line, divided by δ², sum to 1.00. This is below the value 2 expected for four data and two fitted parameters, so the data give no sign of a departure from linearity in N.